# In-plane isotropy of Young's modulus and Poisson ratio in (111) films

A strip is to be cut from a cubic crystalline film, released, and pulled along its length. Before computing its extension or its sideways contraction, one must decide whether the angle of the strip on the wafer has to enter the calculation. On a (001) film it does, unless the crystal happens to be elastically isotropic. On a (111) film one Young's modulus and one in-plane Poisson ratio serve for every angle, provided that the strip is free to shear through its thickness.

## 1. The simplest pull: along a cube edge

Let the strain be small and Hooke's law linear, $\varepsilon_{ij}=S_{ijkl}\sigma_{kl}$, with repeated indices summed. Tension and extension are positive. A stress $\sigma$ along cube axis 1, all other stress components being zero, gives

$$\varepsilon_{11}=s_{11}\sigma,\qquad \varepsilon_{22}=\varepsilon_{33}=s_{12}\sigma ,$$

so that $E=1/s_{11}$ and $\nu=-s_{12}/s_{11}$. The third cubic constant, $s_{44}$, relates shear stress to the engineering shear strain: $2\varepsilon_{12}=s_{44}\sigma_{12}$. Since $\sigma_{12}$ and $\sigma_{21}$ both occur in the sum, $\varepsilon_{12}=2S_{1212}\sigma_{12}$, and hence $S_{1212}=s_{44}/4$.

No other kind of component survives. A half-turn about one cube axis reverses the other two, so a component in which some axis label occurs an odd number of times changes sign under one of these half-turns and must vanish. The threefold axes make the remaining components of each kind equal. The whole tensor is therefore

$$S_{ijkl}=s_{12}\delta_{ij}\delta_{kl}+\frac{s_{44}}4(\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk})+A\sum_{p=1}^3\delta_{ip}\delta_{jp}\delta_{kp}\delta_{lp},$$

$$A=s_{11}-s_{12}-\frac{s_{44}}2 .$$

The three kinds of component confirm it: $S_{1111}=s_{12}+s_{44}/2+A=s_{11}$, $S_{1122}=s_{12}$ and $S_{1212}=s_{44}/4$. The first two terms look the same in all axes. Only the last remembers the cube, and $A=0$ is the isotropic limit.

For numbers I take InSb with rough room-temperature stiffnesses $c_{11}=67$, $c_{12}=36$ and $c_{44}=30$ GPa. They give $s_{11}=23.903$, $s_{12}=-8.355$, $s_{44}=33.333$ and $A=15.591$, all in 1/TPa. The extra digits serve the arithmetic; the inputs do not justify them physically.

## 2. Any direction, tried first on a (001) film

Pull along a unit vector $\mathbf m$, so that $\sigma_{kl}=\sigma m_km_l$. Let $\mathbf n$ be the film normal and $\mathbf t$ the in-plane unit vector perpendicular to $\mathbf m$. Rotating the tensor means contracting it with these vectors; for example, $S_{mmtt}=S_{ijkl}m_im_jt_kt_l$. Because $\mathbf m\cdot\mathbf m=1$ and $\mathbf m\cdot\mathbf t=0$,

$$\frac1E=S_{mmmm}=s_{12}+\frac{s_{44}}2+A\sum_i m_i^4,$$

$$S_{mmtt}=s_{12}+A\sum_i m_i^2t_i^2,\qquad \nu_{\rm in}=-\frac{\varepsilon_{tt}}{\varepsilon_{mm}}=-E\,S_{mmtt}.$$

All direction dependence sits in two sums. In a (001) film, $\mathbf m=(\cos\phi,\sin\phi,0)$ and $\mathbf t=(-\sin\phi,\cos\phi,0)$, so

$$\sum_i m_i^4=1-2\cos^2\phi\sin^2\phi=1-\tfrac12\sin^22\phi,$$

$$\sum_i m_i^2t_i^2=2\cos^2\phi\sin^2\phi=\tfrac12\sin^22\phi .$$

Therefore $1/E=s_{11}-\frac A2\sin^22\phi$ and $S_{mmtt}=s_{12}+\frac A2\sin^22\phi$. At $\phi=0$ the cube-edge result returns. For the InSb constants, $E$ rises from 41.8 GPa along [100] to 62.1 GPa along [110], while $\nu_{\rm in}$ falls from 0.350 to 0.035. The angle is indispensable here.

The sum $S_{mmmm}+S_{mmtt}=s_{11}+s_{12}$ is nevertheless independent of $\phi$. A (001) film under equal biaxial strain thus has a direction-independent stress although its Young's modulus varies. Isotropy under biaxial strain does not establish isotropy under a uniaxial pull.

## 3. Young's modulus in the (111) film

Now $\mathbf n=(1,1,1)/\sqrt3$. A vector in the film satisfies $\mathbf m\cdot\mathbf n=0$, so its components obey

$$m_1+m_2+m_3=0,\qquad m_1^2+m_2^2+m_3^2=1 .$$

Square the first condition and use the second:

$$0=1+2\sum_{i<j}m_im_j\quad\Rightarrow\quad\sum_{i<j}m_im_j=-\frac12 .$$

Square this result. Each cross term contains one component twice and the other two once, so the cross terms share the factor $m_1m_2m_3$:

$$\frac14=\sum_{i<j}m_i^2m_j^2+2m_1m_2m_3(m_1+m_2+m_3)=\sum_{i<j}m_i^2m_j^2 .$$

Finally, square the normalization condition:

$$1=\sum_i m_i^4+2\sum_{i<j}m_i^2m_j^2=\sum_i m_i^4+\frac12\quad\Rightarrow\quad\sum_i m_i^4=\frac12 .$$

No angle was chosen, so this holds for every in-plane direction. Inserting it and the definition of $A$,

$$\frac1E=s_{12}+\frac{s_{44}}2+\frac12\left(s_{11}-s_{12}-\frac{s_{44}}2\right)=\frac{2s_{11}+2s_{12}+s_{44}}4 .$$

For InSb, $1/E=(47.806-16.710+33.333)/4=16.107$ per TPa, or $E=62.1$ GPa. This equals the [110] value of the (001) film, as it must: a $\langle110\rangle$ direction lies in both kinds of film, and $E$ depends on the pulling direction alone.

In the isotropic limit $s_{44}=2(s_{11}-s_{12})$, and the formula returns $1/E=s_{11}$.

## 4. The two Poisson ratios

The vectors $\mathbf m,\mathbf t,\mathbf n$ form an orthonormal set. The squared components of each cube axis along them add to one:

$$m_i^2+t_i^2+\frac13=1\quad\Rightarrow\quad t_i^2=\frac23-m_i^2 .$$

Multiply by $m_i^2$ and sum over $i$:

$$\sum_i m_i^2t_i^2=\frac23-\frac12=\frac16 .$$

Thus

$$S_{mmtt}=s_{12}+\frac A6=\frac{2s_{11}+10s_{12}-s_{44}}{12},$$

and multiplication by $-E$ gives

$$\nu_{\rm in}=-\frac{2s_{11}+10s_{12}-s_{44}}{3(2s_{11}+2s_{12}+s_{44})},$$

again without an angle. Contraction through the thickness needs $\sum_i m_i^2n_i^2=1/3$, so $\nu_{\rm out}=-E(s_{12}+A/3)$ is constant too.

For InSb, $S_{mmtt}=-8.355+2.599=-5.756$ per TPa and $\nu_{\rm in}=0.357$, whereas $\nu_{\rm out}=0.196$. The strip narrows in the plane almost twice as strongly as it thins. Isotropy within the plane does not make the normal equivalent to an in-plane direction.

Two checks test the result. If $A=0$, both ratios reduce to $-s_{12}/s_{11}$. For any $A$, the three normal strains per unit stress must add up to the volume change, which is $s_{11}+2s_{12}$ for a cubic crystal pulled in any direction. Indeed

$$3s_{12}+\frac{s_{44}}2+A\left(\frac12+\frac16+\frac13\right)=s_{11}+2s_{12}.$$

As a separate numerical test, Hooke's law was solved from the stiffnesses for pulls every 5° around the film. All directions gave the values of $E$, $\nu_{\rm in}$ and $\nu_{\rm out}$ above; five of them are listed in the numerical output.

## 5. Is the film an isotropic sheet?

An isotropic sheet must also show no in-plane shear when pulled, and its shear modulus must follow from $E$ and $\nu_{\rm in}$. Let $\theta$ be the angle of $\mathbf m$ in the film, with $\mathbf t=d\mathbf m/d\theta$. Then

$$S_{mmmt}=A\sum_i m_i^3t_i=\frac A4\frac{d}{d\theta}\sum_i m_i^4=0 .$$

For shear, $S_{mtmt}=s_{44}/4+A/6$. On the other side,

$$2(S_{mmmm}-S_{mmtt})=2\left(\frac{s_{44}}2+\frac A2-\frac A6\right)=s_{44}+\frac{2A}3=4S_{mtmt}.$$

The left side is $2(1+\nu_{\rm in})/E$ and the right side is the inverse in-plane shear modulus $1/G$, so $G=E/[2(1+\nu_{\rm in})]$, or 22.9 GPa here. For in-plane stresses and in-plane strains the film is an isotropic sheet.

The symmetry behind this is short. An in-plane vector contains $e^{i\theta}$ and $e^{-i\theta}$. A product of four such vectors contains only the harmonics 0, ±2 and ±4. A threefold axis demands that nothing change under a turn of 120°, which allows only multiples of 3. Zero alone is on both lists. The argument uses no cubic relation, so it covers any crystal film whose normal is a threefold axis. It makes $S_{mmmt}$ constant; the symmetry $S_{ijkl}=S_{klij}$ then gives $4S_{mmmt}=dS_{mmmm}/d\theta=0$. It applies to the fourth-rank tensor of linear elasticity only.

## 6. What still depends on angle

A component with three in-plane indices and one normal index may contain the harmonics ±1 and ±3, and the threefold axis permits ±3. To find it, measure $\theta$ from $[1,-1,0]$ towards $[1,1,-2]$:

$$m_{1,2}=\pm\frac{\cos\theta}{\sqrt2}+\frac{\sin\theta}{\sqrt6},\qquad m_3=-\frac{2\sin\theta}{\sqrt6}.$$

Because the components sum to zero, $\sum_i m_i^3=3m_1m_2m_3$. Hence

$$\sum_i m_i^3=3\left(\frac{\sin^2\theta}6-\frac{\cos^2\theta}2\right)\left(-\frac{2\sin\theta}{\sqrt6}\right)=\frac{3\sin\theta\cos^2\theta-\sin^3\theta}{\sqrt6}=\frac{\sin3\theta}{\sqrt6}.$$

With $n_i=1/\sqrt3$,

$$S_{mmmn}=\frac A{\sqrt3}\sum_i m_i^3=\frac{A\sin3\theta}{3\sqrt2}.$$

Differentiating $\sum_i m_i^3$ gives $\sum_i m_i^2t_i=\cos3\theta/\sqrt6$, so $S_{mmtn}=A\cos3\theta/(3\sqrt2)$. A pull therefore shears the film through its thickness, in a direction that changes with $\theta$. At $\theta=30°$ the engineering shear $2\varepsilon_{mn}$ is 0.456 times the extension in the InSb example. As a strain this is not small, although in a strip much thinner than it is long the resulting offset between the two faces is far smaller than the elongation.

The coupling also decides when the quoted $E$ applies. Suppose that the surroundings suppress both out-of-plane shears, while $\sigma_{tt}$, $\sigma_{nn}$ and $\sigma_{mt}$ remain zero. Shear stresses $\sigma_{mn}$ and $\sigma_{tn}$ then arise. Their compliances are equal, $Q=S_{mnmn}=S_{tntn}=s_{44}/4+A/3$, and they do not couple, since $S_{mntn}=\frac A3\,\mathbf m\cdot\mathbf t=0$. Setting $\varepsilon_{mn}=S_{mmmn}\sigma+2Q\sigma_{mn}=0$ gives $\sigma_{mn}=-S_{mmmn}\sigma/(2Q)$, and likewise for $tn$. Inserting both into $\varepsilon_{mm}=S_{mmmm}\sigma+2S_{mmmn}\sigma_{mn}+2S_{mmtn}\sigma_{tn}$,

$$\frac1{E'}=\frac1E-\frac{S_{mmmn}^2+S_{mmtn}^2}{Q}=\frac1E-\frac{A^2}{18Q}.$$

For InSb, $Q=8.333+5.197=13.530$ per TPa and the last term is 0.998 per TPa, so $E'=1/(15.109\ \text{per TPa})=66.2$ GPa. The modulus is about 7% larger than $E$ but still isotropic, because $\sin^23\theta+\cos^23\theta=1$. If only $\varepsilon_{mn}$ is suppressed, the term $S_{mmtn}^2$ is absent and the modulus varies from 62.1 GPa at $\theta=0$ to 66.2 GPa at 30°. A partial constraint thus destroys the isotropy.

## 7. Tilting the cut, and the other planes

Let the true film normal be tilted from [111] by a small angle $\delta$ towards $[1,1,-2]$. An in-plane direction of the tilted film is $\mathbf m+\alpha\mathbf n$ to first order, and perpendicularity to the new normal requires $\alpha=-\delta\sin\theta$. Expanding the fourth powers,

$$\Delta\left(\frac1E\right)=4\alpha A\sum_i m_i^3n_i=4\alpha S_{mmmn}=-\frac{4\delta A}{3\sqrt2}\sin\theta\sin3\theta .$$

Write $\sin\theta\sin3\theta=\frac12(\cos2\theta-\cos4\theta)=\frac12(1+x-2x^2)$ with $x=\cos2\theta$. It runs from $-1$ at $x=-1$ to $9/16$ at $x=1/4$, a range of 1.5625. For $\delta=0.5°=0.00873$ the spread of $1/E$, relative to $1/E$, is

$$\frac{4(0.00873)(15.591)(1.5625)}{3\sqrt2\,(16.107)}\approx0.012 .$$

The full rotation gives a spread in $E$ of 1.24%, in agreement. The direction of the tilt matters somewhat: a tilt towards $[1,-1,0]$ replaces $\sin\theta$ by $\cos\theta$, the range of $\cos\theta\sin3\theta$ is 1.76, and the spread is 1.40%. In both cases $E$ stays within 0.8% of its ideal value, while $\nu_{\rm in}$ spreads by about 2%. The error is first order in the miscut, so the (111) film is not protected against a small tilt.

Could another plane be isotropic? Take orthonormal in-plane vectors $\mathbf u,\mathbf v$ of any film and set $\mathbf m=\mathbf u\cos\theta+\mathbf v\sin\theta$. With $w_i=u_i+iv_i$ (the $i$ multiplying $v_i$ is the imaginary unit), $m_i=\frac12(w_ie^{-i\theta}+\bar w_ie^{i\theta})$. The fourth harmonic of $\sum_i m_i^4$ is then proportional to $\sum_i z_i^2$, where $z_i=w_i^2$. If $A\ne0$, constant $E$ requires

$$\sum_i z_i^2=0 .$$

Orthonormality separately gives $\sum_i z_i=|\mathbf u|^2-|\mathbf v|^2+2i\,\mathbf u\cdot\mathbf v=0$. Therefore

$$\sum_{i<j}z_iz_j=\frac12\left[\left(\sum_i z_i\right)^2-\sum_i z_i^2\right]=0 .$$

The three numbers $z_i$ are the roots of a cubic polynomial whose quadratic and linear coefficients both vanish, so $z_i^3=z_1z_2z_3$ for each $i$, and their magnitudes are equal. But $|z_i|=u_i^2+v_i^2=1-n_i^2$. All $n_i^2$ are then equal to 1/3, and the plane belongs to {111}.

For the InSb constants, a scan over a grid of film normals at least 5° from [111], covering one symmetry-distinct sector, found no spread in $E$ below 13.6% of its mean. This is the smallest value at the grid points, not a lower bound for all normals in that range; for normals exactly 5° from [111] the spread runs from 12.2% to 13.8%, depending on the tilt direction.

## 8. A strained film on its substrate

Impose an equal biaxial misfit strain $\varepsilon_0$ on a (111) film with a free surface. If the in-plane stresses are both $\sigma$, each in-plane strain is $(S_{mmmm}+S_{mmtt})\sigma$. The out-of-plane shears cancel: $t_i^2=\frac23-m_i^2$ gives $\sum_i t_i^2m_i=-\sum_i m_i^3$, so the pull along $\mathbf t$ undoes the $mn$ shear caused by the pull along $\mathbf m$. Exchanging the two vectors gives the same cancellation for $tn$. Hence $\sigma=M\varepsilon_0$ with

$$\frac1M=\frac{1-\nu_{\rm in}}E=2s_{12}+\frac{s_{44}}2+\frac{2A}3=\frac{4s_{11}+8s_{12}+s_{44}}6 .$$

Under hydrostatic load $s_{11}+2s_{12}=1/(c_{11}+2c_{12})$, and in shear $s_{44}=1/c_{44}$, so

$$M=\frac{6c_{44}(c_{11}+2c_{12})}{c_{11}+2c_{12}+4c_{44}}=\frac{6(30)(139)}{139+120}=96.6\ \text{GPa}.$$

A misfit strain of 0.10% produces a stress of 96.6 MPa. The film thins by $2\sigma|s_{12}+A/3|$, a normal strain of $-0.061\%$, so its volume strain is $0.200-0.061=0.139\%$. At the same strain and with the same constants, a (001) film has $M=1/(s_{11}+s_{12})=64.3$ GPa and carries 64.3 MPa. Orientation matters for the stress even where azimuth does not.

**The real film.** The stiffnesses are rough values for InSb, and a 0.1% misfit presumes a closely matched substrate. On GaAs the mismatch exceeds 10%, and a coherent 100 nm film is not a suitable model. For the example, balancing an isotropic dislocation line energy against the work done by the film stress gives

$$h_c=\frac{Gb(1-\nu_{\rm in}\cos^2\beta)}{4\pi(1-\nu_{\rm in})\sigma f}\left(\ln\frac{h_c}b+1\right).$$

Here $b=0.460$ nm is the Burgers vector length, $\beta$ its angle to the line, with $\cos^2\beta=1/4$, and $f=0.289$ the fraction of it that relieves misfit. These values describe a 60° dislocation gliding on an inclined {111} plane. The prefactor is about 42.5 nm and the solution about 320 nm, above the 100 nm thickness assumed for the example. Dislocations whose Burgers vector lies in the interface have $f=0.87$ or 1, and the same formula gives only about 85 to 90 nm. The biaxial stress exerts no glide force on them, but they can form during growth, so coherence at 100 nm is not guaranteed. The core term, taken as 1, makes this an estimate.

The other neglected effects, from rough inputs, are these:

- A 100 K temperature change, with softening of $1.5\times10^{-4}$ per K, shifts $E$ by 1.5%.
- Nonlinear elasticity is gauged by the relative change of the bulk modulus, its pressure derivative of 5 times the volume strain, which is 0.7%; for the change of $E$ this is only an order-of-magnitude guide. Under a uniaxial pull the third-order terms contain six in-plane vectors, so the harmonic ±6 is allowed and $E$ does depend on angle: with rough third-order constants of InSb, by about 0.25% at 0.1% strain and about 2.5% at 1% strain.
- A surface modulus of 10 N/m, divided by $E$ times the thickness, contributes 0.16% for each free face, hence 0.32% for a released strip.
- Piezoelectric stiffening, $e_{14}^2/(\epsilon_r\epsilon_0c_{44})$ with $e_{14}=0.07$ C/m² in size, $\epsilon_r=17$ and $\epsilon_0$ here the vacuum permittivity (not the misfit strain), raises $c_{44}$ by 0.11% if free carriers do not screen the field; the change of $E$ is smaller.

Uniform heating and equal biaxial strain preserve the threefold axis, so by the argument of section 5 they change the value of $E$ without making it depend on angle. Miscut breaks that axis. For a freely shearing strip with these constants, the azimuth can be dropped from the calculation of $E$ if an error of about 1% is acceptable, the cut is within 0.5° of (111), and the pull strain is no more than about 0.1%.

## Numbers as computed

```
Rough InSb inputs: c11, c12, c44 = 67.0 36.0 30.0 GPa
s11 = 23.903 1/TPa
s12 = -8.355 1/TPa
s44 = 33.333 1/TPa
A = s11-s12-s44/2 = 15.591 1/TPa
(111) film, from solving Hooke's law:
 theta= 0 deg: E=62.082 GPa, nu_in=0.3573, nu_out=0.1960, shear/stretch=+0.0000
 theta=15 deg: E=62.082 GPa, nu_in=0.3573, nu_out=0.1960, shear/stretch=+0.3226
 theta=30 deg: E=62.082 GPa, nu_in=0.3573, nu_out=0.1960, shear/stretch=+0.4563
 theta=45 deg: E=62.082 GPa, nu_in=0.3573, nu_out=0.1960, shear/stretch=+0.3226
 theta=90 deg: E=62.082 GPa, nu_in=0.3573, nu_out=0.1960, shear/stretch=-0.4563
E from formula = 62.082 GPa
nu_in from formula = 0.3573
nu_out from formula = 0.1960
in-plane shear modulus = 22.869 GPa
(001) film for contrast:
 along [100]: E=41.835 GPa, nu_in=0.3495
 along [110]: E=62.082 GPa, nu_in=0.0347
smallest E spread, normals >= 5 deg off: 13.6 %
biaxial modulus M = 96.602 GPa
misfit strain = 0.10 %
film stress = 96.60 MPa
normal strain = -0.0610 %
volume strain = 0.1390 %
Neglected effects, rough sizes:
 miscut 0.5 deg: E spread 1.24 %
 softening taken: 1.5e-04 per K
 100 K change: E shift 1.5 %
 pressure derivative taken: 5
 nonlinear elasticity: 0.69 %
 surface modulus taken: 10 N/m
 surface elasticity: 0.16 %
 e14 size taken: 0.07 C/m2, permittivity 17
 piezoelectric stiffening: 0.11 %
 lattice constant taken: 0.65 nm
 Burgers vector length: 0.460 nm
 misfit-relieving fraction of it: 0.289
 film thickness: 100 nm
 critical thickness estimate: 321 nm
```
